# Speed of a step-density shock on a vicinal surface: a numerical check

```python
"""
Result under test: steps with flux q(r) = v r (1 - r/R) have an admissible
shock from r = 0.2 R (behind, small x) to r = 0.6 R (ahead, large x),
and this shock moves towards +x with speed 0.2 v.
r: steps per length; v: speed of an isolated step; R: density at which
steps stop. Lengths are in nm and times in s. The surface descends to +x.
Independent roads: Godunov finite volumes and a train of individual steps.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded

v = 100.0             # nm/s, round model value
R = 0.5               # 1/nm, round model value
step_height = 0.25    # nm, roughly one SiC bilayer
r_behind, r_ahead = 0.2 * R, 0.6 * R
r_middle = 0.5 * (r_behind + r_ahead)
jump = r_ahead - r_behind
to_um_per_h = constants.nano / constants.micro * constants.hour


def flux(r):
    return v * r * (1 - r / R)


def step_speed(gap):
    return v * (1 - 1 / (R * gap))


def shock_speed(rb, ra):
    return (flux(ra) - flux(rb)) / (ra - rb)


s = shock_speed(r_behind, r_ahead)
assert abs(s - 0.2 * v) < 1e-10 * v

# Characteristic speeds: numerical slope of the flux against the formula.
dr = 1e-5 * R
wave = []
for r in (r_behind, r_ahead):
    slope = (flux(r + dr) - flux(r - dr)) / (2 * dr)
    assert abs(slope - v * (1 - 2 * r / R)) < 1e-6 * v
    wave.append(slope)
assert wave[0] > s > wave[1]

# Finite-volume integration with the Godunov flux of a concave q(r).
length, x_start = 2000.0, 500.0


def finite_volume(left, right, cells, duration):
    dx = length / cells
    x = (np.arange(cells) + 0.5) * dx
    r = np.where(x < x_start, left, right)
    n_steps = int(np.ceil(duration * v / (0.9 * dx)))
    dt = duration / n_steps
    times, fronts = [], []
    for k in range(n_steps):
        full = np.concatenate(([left], r, [right]))
        sending = flux(np.minimum(full[:-1], R / 2))
        receiving = flux(np.maximum(full[1:], R / 2))
        edge_flux = np.minimum(sending, receiving)
        r = r - dt / dx * np.diff(edge_flux)
        if left < right:
            i = int(np.argmax(r > r_middle))
            part = (r_middle - r[i - 1]) / (r[i] - r[i - 1])
            times.append((k + 1) * dt)
            fronts.append(x[i - 1] + part * dx)
    return x, r, np.array(times), np.array(fronts)


duration = 50.0
mesh_results = []
for cells in (100, 200, 400, 800):
    dx = length / cells
    _, _, times, fronts = finite_volume(r_behind, r_ahead, cells, duration)
    fitted = np.polyfit(times, fronts, 1)[0]
    offset = np.max(np.abs(fronts - x_start - 0.2 * v * times))
    assert offset < dx                     # front is known to one cell
    assert abs(fitted - 0.2 * v) < dx / duration
    mesh_results.append((cells, dx, fitted, offset))

# Exchanged densities must open into a fan, not travel as a jump.
fan_time = 20.0
fan_errors = []
for cells in (200, 800):
    x, r, _, _ = finite_volume(r_ahead, r_behind, cells, fan_time)
    fan = R / 2 * (1 - (x - x_start) / (v * fan_time))
    fan = np.clip(fan, r_behind, r_ahead)
    fan_errors.append(np.mean(np.abs(r - fan)) / jump)
false_jump = np.where(x < x_start + s * fan_time, r_ahead, r_behind)
false_error = np.mean(np.abs(r - false_jump)) / jump
assert fan_errors[1] < 0.01
assert fan_errors[1] < fan_errors[0] / 1.5
assert false_error > 10 * fan_errors[1]

# Individual steps, each responding to the terrace ahead of it.
n_wide, n_narrow = 70, 5
gaps = np.r_[np.full(n_wide, 1 / r_behind), np.full(n_narrow, 1 / r_ahead)]
start = np.r_[0.0, np.cumsum(gaps)]
leader_speed = step_speed(1 / r_ahead)


def train(t, pos):
    return np.append(step_speed(np.diff(pos)), leader_speed)


t_grid = np.linspace(0, 10, 20001)
run = solve_ivp(train, (0, 10), start, t_eval=t_grid, rtol=1e-8,
                atol=1e-8, max_step=0.05)
assert run.success


def crossing(terrace, level):
    """Time and terrace midpoint when its density first exceeds level."""
    density = 1 / (run.y[terrace + 1] - run.y[terrace])
    middle = 0.5 * (run.y[terrace + 1] + run.y[terrace])
    i = int(np.argmax(density > level))
    assert i > 0
    part = (level - density[i - 1]) / (density[i] - density[i - 1])
    time = t_grid[i - 1] + part * (t_grid[i] - t_grid[i - 1])
    return time, middle[i - 1] + part * (middle[i] - middle[i - 1])


t_early, x_early = crossing(40, r_middle)
t_late, x_late = crossing(20, r_middle)
train_speed = (x_late - x_early) / (t_late - t_early)
assert abs(train_speed - 0.2 * v) < 1e-3 * v
join_rate = 20 / (t_late - t_early)
join_formula = 0.12 * v * R
assert abs(join_rate - join_formula) < 1e-2 * join_formula
t10, x10 = crossing(20, r_behind + 0.1 * jump)
t90, x90 = crossing(20, r_behind + 0.9 * jump)
front_width = (x90 - x10) - train_speed * (t90 - t10)
assert 0 < front_width < 3 / r_behind


# Other flux law: terrace diffusion with desorption, absorbing steps.
# The jump condition gives the continuum speed only. Individual steps with
# equal capture from both terraces form no steady front from this sharp jump:
# some of them collide.
def captured_fraction(width):
    """Solve u'' = u - 1, u = 0 at both steps; width in diffusion lengths.
    Returns the step speed divided by that of an isolated step."""
    n = 2000
    h = width / n
    bands = np.ones((3, n - 1)) / h**2
    bands[1] = -2 / h**2 - 1
    u = np.zeros(n + 1)
    u[1:-1] = solve_banded((1, 1), bands, -np.ones(n - 1))
    return trapezoid(1 - u, dx=h) / 2


speed_ratio = step_speed(1 / r_behind) / v
diff_length = 1 / (2 * r_behind * np.arctanh(speed_ratio))
other_speeds = []
for r in (r_behind, r_ahead):
    solved = captured_fraction(1 / (r * diff_length))
    assert abs(solved - np.tanh(1 / (2 * r * diff_length))) < 1e-5
    other_speeds.append(v * solved)
other_shock = (r_ahead * other_speeds[1] - r_behind * other_speeds[0]) / jump


# Stability of a uniform ring of steps for the two attachment rules.
def ring_rate(g, looks_ahead):
    speeds = step_speed(g if looks_ahead else np.roll(g, 1))
    return np.roll(speeds, -1) - speeds


def largest_growth(r, looks_ahead):
    n = 24
    g0 = np.full(n, 1 / r)
    eps = 1e-4
    jac = np.zeros((n, n))
    for j in range(n):
        d = np.zeros(n)
        d[j] = eps
        jac[:, j] = (ring_rate(g0 + d, looks_ahead)
                     - ring_rate(g0 - d, looks_ahead)) / (2 * eps)
    return np.max(np.linalg.eigvals(jac).real)


bunching = []
for r in (r_behind, r_ahead):
    assert largest_growth(r, True) < 1e-5
    growth = largest_growth(r, False)
    assert abs(growth - 2 * v * r**2 / R) < 1e-4 * growth
    bunching.append(growth)

offcut_speed = shock_speed(1.1 * r_behind, 1.1 * r_ahead)

print(f"isolated step speed v = {v:.1f} nm/s")
print(f"stopping density R = {R:.2f} 1/nm")
print(f"step height = {step_height:.2f} nm")
for name, r, c in (("behind", r_behind, wave[0]), ("ahead", r_ahead, wave[1])):
    print(f"{name}: density = {r:.2f} 1/nm, terrace = {1/r:.2f} nm")
    tilt = np.degrees(np.arctan(step_height * r))
    print(f"{name}: surface tilt = {tilt:.2f} degrees")
    print(f"{name}: step flux = {flux(r):.2f} 1/s")
    print(f"{name}: step speed = {step_speed(1/r):.1f} nm/s")
    print(f"{name}: density-wave speed = {c:.1f} nm/s")
    rate = step_height * flux(r) * to_um_per_h
    print(f"{name}: vertical growth rate = {rate:.2f} um/h")
print(f"shock speed from jump condition = {s:.3f} nm/s")
print(f"shock speed from jump condition = {s*to_um_per_h:.1f} um/h")
print(f"shock speed / v = {s/v:.3f}")
print(f"finite volumes: domain = {length:.0f} nm, time = {duration:.0f} s")
print(f"finite volumes: initial jump at x = {x_start:.0f} nm")
for cells, dx, fitted, offset in mesh_results:
    print(f"{cells} cells of {dx:.1f} nm: front speed = {fitted:.4f} nm/s")
    print(f"{cells} cells: largest front offset = {offset:.2f} nm")
print(f"speed shift, 400 to 800 cells = "
      f"{mesh_results[3][2]-mesh_results[2][2]:.1e} nm/s")
print(f"exchanged densities: time = {fan_time:.0f} s")
print(f"mean error against fan, 200 cells = {fan_errors[0]:.4f} of jump")
print(f"mean error against fan, 800 cells = {fan_errors[1]:.4f} of jump")
print(f"mean error against moving jump = {false_error:.4f} of jump")
print(f"individual steps: front speed = {train_speed:.4f} nm/s")
print(f"individual steps: joining rate = {join_rate:.3f} 1/s")
print(f"individual steps: 10-90% front width = {front_width:.2f} nm")
print(f"desorption model: diffusion length = {diff_length:.2f} nm")
print(f"desorption model: step speed behind = {other_speeds[0]:.1f} nm/s")
print(f"desorption model: step speed ahead = {other_speeds[1]:.1f} nm/s")
print(f"desorption model: jump-condition speed = {other_shock:.2f} nm/s")
print(f"reversed attachment: growth rate behind = {bunching[0]:.2f} 1/s")
print(f"reversed attachment: growth rate ahead = {bunching[1]:.2f} 1/s")
print(f"both densities 10% higher: shock speed = {offcut_speed:.2f} nm/s")
print("ALL CHECKS PASSED")
```

Output:

```
isolated step speed v = 100.0 nm/s
stopping density R = 0.50 1/nm
step height = 0.25 nm
behind: density = 0.10 1/nm, terrace = 10.00 nm
behind: surface tilt = 1.43 degrees
behind: step flux = 8.00 1/s
behind: step speed = 80.0 nm/s
behind: density-wave speed = 60.0 nm/s
behind: vertical growth rate = 7.20 um/h
ahead: density = 0.30 1/nm, terrace = 3.33 nm
ahead: surface tilt = 4.29 degrees
ahead: step flux = 12.00 1/s
ahead: step speed = 40.0 nm/s
ahead: density-wave speed = -20.0 nm/s
ahead: vertical growth rate = 10.80 um/h
shock speed from jump condition = 20.000 nm/s
shock speed from jump condition = 72.0 um/h
shock speed / v = 0.200
finite volumes: domain = 2000 nm, time = 50 s
finite volumes: initial jump at x = 500 nm
100 cells of 20.0 nm: front speed = 20.0016 nm/s
100 cells: largest front offset = 1.85 nm
200 cells of 10.0 nm: front speed = 20.0004 nm/s
200 cells: largest front offset = 0.92 nm
400 cells of 5.0 nm: front speed = 20.0001 nm/s
400 cells: largest front offset = 0.46 nm
800 cells of 2.5 nm: front speed = 20.0000 nm/s
800 cells: largest front offset = 0.23 nm
speed shift, 400 to 800 cells = -7.5e-05 nm/s
exchanged densities: time = 20 s
mean error against fan, 200 cells = 0.0087 of jump
mean error against fan, 800 cells = 0.0030 of jump
mean error against moving jump = 0.2015 of jump
individual steps: front speed = 20.0000 nm/s
individual steps: joining rate = 6.000 1/s
individual steps: 10-90% front width = 10.84 nm
desorption model: diffusion length = 4.55 nm
desorption model: step speed behind = 80.0 nm/s
desorption model: step speed ahead = 35.1 nm/s
desorption model: jump-condition speed = 12.60 nm/s
reversed attachment: growth rate behind = 4.00 1/s
reversed attachment: growth rate ahead = 36.00 1/s
both densities 10% higher: shock speed = 12.00 nm/s
ALL CHECKS PASSED
```
